\section*{Why a Position-Dependent Mass Cannot Simply Multiply the Second Derivative}

\section{Two ground states for one gate stack}

Take a silicon inversion layer under 3 nm of HfO$_2$, with a channel field of 1 MV/cm. Put the same masses and the same potential on the same grid, and write the kinetic energy in two ways. One puts the lowest electron level at 167 meV above the conduction-band edge at the interface; the other puts it at 138 meV. The difference of 29 meV exceeds $k_BT$ at 300 K, which is 26 meV. Both calculations give real energies and wave functions that are continuous at the interface. What separates them?

The lower value comes from a natural belief: if a uniform material has kinetic energy $-(\hbar^2/2m)\,d^2/dz^2$, a layered one should have
\begin{equation}
H_n=-\frac{\hbar^2}{2}\frac{1}{m(z)}\frac{d^2}{dz^2}+V(z).
\end{equation}
The belief is tempting because this operator is right inside each layer, where $m$ is constant. On a grid it changes one number per row, and its real spectrum raises no alarm. The fault lies at the interface.

The setting is one-band effective-mass theory along the growth direction $z$. The oxide occupies $z<0$ with mass $m_{\rm ox}$, the channel $z>0$ with mass $m_{\rm ch}$. The envelope $\psi$ vanishes at the outer walls, $|\psi|^2$ is the probability density, and the inner product is $\langle\phi|\psi\rangle=\int\phi^*\psi\,dz$. A prime means $d/dz$. Hermitian means here that $\langle\phi|H\psi\rangle=\langle H\phi|\psi\rangle$ for all admissible states.

\section{The term left at the interface}

For $H_n$ the admissible states follow from its own eigenvalue equation, $\psi''=(2m/\hbar^2)(V-E)\psi$. The right side is bounded, so integrating over a vanishing interval around $z=0$ gives no jump: $\psi$ and $\psi'$ are both continuous.

The real potential cancels from the difference of the two inner products. Define $W=\phi^*\psi'-\phi^{*\prime}\psi$. The products of first derivatives cancel in its derivative, so $W'=\phi^*\psi''-\phi^{*\prime\prime}\psi$. Therefore
\begin{align}
\mathcal D&\equiv\langle\phi|H_n\psi\rangle-\langle H_n\phi|\psi\rangle
=-\frac{\hbar^2}{2}\int\frac{W'}{m}\,dz\nonumber\\
&=-\frac{\hbar^2}{2}\left[\frac{W(0)}{m_{\rm ox}}-\frac{W(0)}{m_{\rm ch}}\right]
=-\frac{\hbar^2}{2}\,\Delta\,W(0),
\label{defect}
\end{align}
with $\Delta=1/m_{\rm ox}-1/m_{\rm ch}$. The oxide integral contributes $+W(0)$ at its upper limit and the channel integral $-W(0)$ at its lower limit; the outer walls contribute nothing. With equal masses the two terms cancel. With unequal masses they do not, and $H_n$ is not Hermitian.

The example uses $m_{\rm ox}=0.15\,m_0$ and $m_{\rm ch}=0.916\,m_0$, so $m_0\Delta=6.667-1.092=5.575$, and $\hbar^2/2m_0=0.0381$ eV nm$^2$. As trial functions take $\phi=e^{-(z-0.4)^2}$ and $\psi=e^{-(z+0.3)^2/2}$, with $z$ in nm. At the origin $\phi'/\phi=0.8$ and $\psi'/\psi=-0.3$ nm$^{-1}$, so $W(0)=-1.1\,e^{-0.205}=-0.896$ nm$^{-1}$. Equation (\ref{defect}) gives $0.0381\times5.575\times0.896=0.190$ eV nm. Direct integration of the two inner products gives the same value.

A gradual interface is no escape. If $1/m$ is smooth, integration by parts gives
\begin{equation}
\mathcal D=-\frac{\hbar^2}{2}\int\frac{W'}{m}\,dz
=\frac{\hbar^2}{2}\int\left(\frac1m\right)'W\,dz .
\end{equation}
For a step, $(1/m)'=-\Delta\,\delta(z)$, which returns Eq. (\ref{defect}). If $1/m$ instead follows a $\tanh(z/0.5\,{\rm nm})$ profile between the same end values, the same trial functions give 0.147 eV nm. Grading reduces the defect for this pair but does not remove it.

\section{Why the spectrum looks innocent}

A non-Hermitian operator may have complex energies, but it need not. Multiply $H_n\psi=E\psi$ by $m\psi^*$ and integrate. Since $\psi$ and $\psi'$ are continuous, the second derivative can be integrated by parts with no interface term:
\begin{equation}
E\int m|\psi|^2dz=\int\left[\frac{\hbar^2}{2}|\psi'|^2+mV|\psi|^2\right]dz .
\end{equation}
Both integrals are real and the left one is positive, so $E$ is real. The operator is symmetric in the weighted product $\int m\phi^*\psi\,dz$, and its eigenfunctions are orthogonal with that weight. Real energies thus do not establish Hermiticity in the product that defines probability.

The grid shows the same structure. Let the spacing be $h$, place the interface midway between two nodes, and set $k_i=\hbar^2/(2m_ih^2)$. Row $i$ of $H_n$ has diagonal element $2k_i+V_i$ and neighbours $-k_i$. Within one material the two elements of a link agree. Across the interface one is $-k_{\rm ox}$ and the other $-k_{\rm ch}$. At $h=0.1$ nm they differ by
\begin{equation}
\frac{0.0381}{0.1^2}\times5.575\ {\rm eV}=21.2\ {\rm eV}.
\end{equation}
One link in the whole matrix is faulty, and refining the grid makes the mismatch grow as $1/h^2$. Multiplying each row by its own mass makes the matrix symmetric, which is why its eigenvalues are real.

\section{Probability that comes and goes}

Let $\psi_0,\psi_1$ be the two lowest eigenfunctions of $H_n$, real and each normalized to $\int\psi_j^2dz=1$. Insert them in Eq. (\ref{defect}). The left side is $(E_1-E_0)S$ with $S=\langle\psi_0|\psi_1\rangle$, so
\begin{equation}
S=-\frac{\hbar^2\Delta}{2(E_1-E_0)}\,W(0).
\end{equation}
The overlap vanishes only if $\Delta$ or $W(0)$ does. Here $|S|=0.0425$. For the equal superposition
\begin{equation}
\psi(t)=\frac{1}{\sqrt2}\left(\psi_0e^{-iE_0t/\hbar}+\psi_1e^{-iE_1t/\hbar}\right),
\end{equation}
the two squares contribute $1/2$ each and the cross terms add:
\begin{equation}
\int|\psi|^2dz=1+S\cos\frac{(E_1-E_0)t}{\hbar}.
\end{equation}
With the sign of $\psi_1$ chosen to make $S$ positive, and $h=0.1$ nm, direct propagation takes the total probability from 1.042 to 0.958 in 15.5 fs. That is a loss of 8\% of the starting value, in a closed box with a real potential. By the cosine law it then returns.

The current shows where it goes. Inside each layer $j=(\hbar/m)\,{\rm Im}(\psi^*\psi')$ obeys the continuity equation. The oxide loses probability at the rate $j(0^-)$ and the channel gains it at the rate $j(0^+)$, so
\begin{equation}
\frac{d}{dt}\int|\psi|^2dz=j(0^+)-j(0^-)
=-\hbar\Delta\,{\rm Im}(\psi^*\psi')_{z=0}.
\end{equation}
Since $H_n$ keeps $\psi$ and $\psi'$ continuous, the current jumps by the mass ratio. The interface acts as a source or a sink.

\section{The BenDaniel-Duke operator}

The current is continuous if $\psi$ and $\psi'/m$ are. An operator with this property is
\begin{equation}
H_B=-\frac{\hbar^2}{2}\frac{d}{dz}\left[\frac1{m(z)}\frac{d}{dz}\right]+V(z).
\end{equation}
Integrating $H_B\psi=E\psi$ across an infinitesimal interval at the interface shows that $\psi'/m$ has no jump, because $(V-E)\psi$ is bounded. Then $\psi'$ is bounded too, so $\psi$ cannot jump. The slope itself does jump, by $m_{\rm ch}/m_{\rm ox}=6.1$. Both continuity rules follow from the operator; the physical assumption is that this operator describes the true envelope at the interface. For two such states, integration by parts in each layer gives
\begin{equation}
\langle\phi|H_B\psi\rangle-\langle H_B\phi|\psi\rangle
=-\frac{\hbar^2}{2}\left\{\left[\frac Wm\right]_{0^-}-\left[\frac Wm\right]_{0^+}\right\}=0,
\end{equation}
because $W/m=\phi^*(\psi'/m)-(\phi^{*\prime}/m)\psi$ is built from continuous quantities. For smooth $m$ the product rule gives $H_B=H_n-(\hbar^2/2)(1/m)'\,d/dz$. The first-derivative term is what the local replacement leaves out.

To put $H_B$ on the grid, let $q=\psi'/m$, which is continuous. Across one link
\begin{equation}
\psi_{i+1}-\psi_i=\int_{z_i}^{z_{i+1}}m\,q\,dz\approx q_{i+1/2}\,\frac{h(m_i+m_{i+1})}{2}.
\end{equation}
Solve this for $q_{i+1/2}$ and insert it in $-(\hbar^2/2)(q_{i+1/2}-q_{i-1/2})/h$. Nodes $i$ and $i+1$ are then coupled by
\begin{equation}
-t_{i+1/2},\qquad t_{i+1/2}=\frac{\hbar^2}{h^2(m_i+m_{i+1})},
\end{equation}
and the diagonal element is $t_{i-1/2}+t_{i+1/2}+V_i$. The coupling belongs to the link, not to a row, so both rows share it and the matrix is symmetric. Started from the same superposition, this matrix keeps the total probability at 1.042 after the same 15.5 fs.

\section{Hermiticity alone is not enough}

A quick repair would be to average the faulty matrix with its transpose. The result is Hermitian, but it is a different operator. For smooth $f=1/m$, the adjoint of $f\,d^2/dz^2$ acts as $(f\psi)''=f\psi''+2f'\psi'+f''\psi$. The average is therefore
\begin{equation}
\tfrac12\left[f\psi''+(f\psi)''\right]=(f\psi')'+\tfrac12f''\psi,
\end{equation}
so $\tfrac12(H_n+H_n^\dagger)=H_B-(\hbar^2/4)(1/m)''$. At a step the extra potential is the derivative of a delta function.

Its effect on the grid can be worked out. The averaged link is $-(k_{\rm ox}+k_{\rm ch})/2$, while the diagonals stay $2k_{\rm ox}$ and $2k_{\rm ch}$. Try a state with value $a$ at the last oxide node and 1 at the first channel node, decaying very slowly on both sides. The slow tails cost almost no kinetic energy, and each tail effectively removes one $k$ from its end node's diagonal. What remains is
\begin{equation}
k_{\rm ox}a^2-(k_{\rm ox}+k_{\rm ch})a+k_{\rm ch}=(k_{\rm ox}a-k_{\rm ch})(a-1).
\end{equation}
This is negative for $k_{\rm ch}/k_{\rm ox}<a<1$. The kinetic matrix, which should have no negative energy, has at least one. Since it scales as $1/h^2$, its negative level outgrows any fixed potential as the grid is refined. The computed ground level is $-6.6$ eV at $h=0.04$ nm and $-27.8$ eV at 0.02 nm, close to the factor of four. By contrast, $H_B$ cannot have a level below the lowest value of $V$, which is zero here, since its kinetic expectation value is $(\hbar^2/2)\int|\psi'|^2/m\,dz\ge0$.

Another way out is to keep $H_n$ and declare $m|\psi|^2$ the density. With $\chi=\sqrt m\,\psi$ this is a Hermitian theory whose kinetic operator is $\tfrac12m^{-1/2}p^2m^{-1/2}$, with $p=-i\hbar\,d/dz$. It conserves $\int|\chi|^2dz$, but its envelope $\chi$ jumps at the step and its levels are those of $H_n$. Hermiticity therefore does not select $H_B$; the physical rule that the envelope and $\psi'/m$ are continuous is needed as well.

\section{Where the 29 meV comes from}

Let the barrier be $V_b=1.5$ eV and flat, and let $V=eFz$ in the channel, with $eF=0.1$ eV/nm. The channel equation is solved by
\begin{equation}
\psi={\rm Ai}\!\left(\frac{z-E/eF}{\ell}\right),\qquad
\ell=\left(\frac{\hbar^2}{2m_{\rm ch}eF}\right)^{1/3}=0.746\ {\rm nm}.
\end{equation}
An impenetrable oxide requires ${\rm Ai}(-E/eF\ell)=0$. The first zero, at $-2.338$, gives $E_{\rm hard}=174.5$ meV.

In a finite barrier the wave decays as $e^{\kappa z}$ for $z<0$, with $\kappa=\sqrt{2m_{\rm ox}(V_b-E)}/\hbar=2.28$ nm$^{-1}$ at $E_{\rm hard}$. The far wall of the 3 nm oxide is negligible here, since $e^{-2\kappa T}$ with $T=3$ nm is about $10^{-6}$. Write the condition on the channel side as $\psi(0)=\delta\,\psi'(0^+)$. The two rules give
\begin{equation}
\delta_B=\frac{m_{\rm ox}}{m_{\rm ch}\kappa}=0.072\ {\rm nm},\qquad
\delta_n=\frac1\kappa=0.438\ {\rm nm}.
\end{equation}
To first order in $\delta/\ell$, the wave behaves as if the hard wall had moved to $z=-\delta$. Indeed, set $E=eF\ell(2.338-x)$. Near its zero ${\rm Ai}\approx x\,{\rm Ai}'$, while $\psi'={\rm Ai}'/\ell$, so $x=\delta/\ell$ and
\begin{equation}
E\approx E_{\rm hard}-eF\delta .
\end{equation}
For $H_B$ the predicted lowering is 7.2 meV and the computed one is $174.5-167.4=7.1$ meV. For $H_n$ the prediction is 43.8 meV against a computed 36.3 meV; here $\delta_n/\ell=0.59$ is not small, so the linear formula gives just the size. Solving the full Airy matching condition reproduces the two lowest levels of both operators on the 0.02 nm grid to within 0.03 meV.

The false operator lets the electron too far into the oxide: 5.6\% of the probability instead of 0.26\%. It also moves the mean position from 1.09 to 0.77 nm. The heavy channel and light oxide make the error large. For an ever higher barrier, $\kappa\to\infty$, both $\delta$ vanish and the two spectra merge. Agreement of energies in that limit is no evidence that $H_n$ is sound.

\section{What it does to the gate capacitance}

Charge closer to the oxide means a larger capacitance. To size this, the subband was solved together with Poisson's equation, at zero temperature and with all inversion electrons kept in the lowest subband. Both operators were given the same inversion density $N=1.09\times10^{13}$ cm$^{-2}$, depletion density $10^{12}$ cm$^{-2}$ and oxide. Relative permittivities are 20 for HfO$_2$ and 11.7 for silicon.

Let $U_g$ be the electrostatic energy at the gate, without the band offset. Apart from a constant, $eV_g=E_F-U_g$, and filling the subband gives $E_F=E_0+N/D$. Hence
\begin{equation}
\frac{dV_g}{dN}=\frac1e\left[\frac{d(E_0-U_g)}{dN}+\frac1D\right],\qquad
C=e\frac{dN}{dV_g}.
\end{equation}
With two spins, two valleys and in-plane mass $m_\parallel=0.19\,m_0$, $D=2m_\parallel/\pi\hbar^2=1.59\times10^{14}$ cm$^{-2}$eV$^{-1}$. The quantum capacitance $e^2D=25.4$ $\mu$F/cm$^2$ is the same for both operators, because both calculations use this one in-plane mass throughout the stack. The confinement term differs. The total is 3.59 $\mu$F/cm$^2$ for $H_B$ and 3.97 for $H_n$. As thickness of SiO$_2$ with the same capacitance, these are 0.96 and 0.87 nm. The wrong operator makes the stack look 0.09 nm thinner, about 9.5\% of the $H_B$ value.

There is an internal inconsistency too. Differentiating $\langle\psi|H|\psi\rangle=E$ gives $dE/dN=\langle\psi|dV/dN|\psi\rangle$ provided $\langle\psi|H=E\langle\psi|$, so that the terms from the changing wave function drop out. For $H_n$ the left eigenfunction is $m\psi$, not $\psi$. Using $|\psi|^2$ then misses the computed derivative of $E_0-U_g$ by 1.2\%; for $H_B$ the two agree to better than one part in $10^6$. With $H_n$, the charge put into Poisson's equation is not the charge to which the energy responds.

\section{How far the numbers carry}

The parameters are rough typical values for HfO$_2$ on (100) silicon in strong inversion. Two simplifications move the 29 meV difference by similar amounts in opposite directions. The self-consistent potential raises it to 53 meV. If instead the innermost 0.5 nm of HfO$_2$ is replaced by SiO$_2$, with barrier 3.1 eV and mass $0.4\,m_0$, the difference at the same constant channel field falls to 10 meV. A device with such an interlayer breaks the assumption of direct contact; at fixed total thickness its oxide-equivalent thickness rises by $0.5\,(1-3.9/20)\approx0.4$ nm. The two changes were not combined. For direct contact and constant field, oxide masses of 0.10 and $0.20\,m_0$ give differences of 36 and 24 meV.

Keeping all electrons in one subband is a restriction of the model, even at zero temperature. In the self-consistent potential the Fermi level lies above the lowest fourfold level, by about 13 meV for $H_B$ and 4.5 meV for $H_n$. If the other subbands may fill, the capacitances for $H_B$ and $H_n$ become about 3.75 and 4.08 $\mu$F/cm$^2$ near zero temperature, and 3.67 and 4.00 at 300 K, where the fourfold valleys hold about 35\% and 27\% of the electrons. The quoted capacitances are therefore one-subband model values, low by 1 to 5\%; $H_n$ still gives the larger one. For a dispersion $\varepsilon(1+\alpha\varepsilon)=\hbar^2k^2/2m$ with a rough $\alpha=0.5$ eV$^{-1}$, a hard-wall estimate lowers the ground level by about 3 meV, or 5\% of its mean kinetic energy. In the same hard-wall estimate the in-plane density of states at the Fermi level rises by about 12\% and $E_F-E_0$ falls from 69 to 63 meV; with the confinement term held fixed, this raises the one-subband $H_B$ capacitance from 3.59 to about 3.65 $\mu$F/cm$^2$. A flat-barrier estimate of gate tunnelling, attempt rate times $e^{-2\kappa T}$ without a prefactor, puts the level width at the order of tens of neV; with the barrier tilted by the oxide field and the self-consistent level it rises to about 0.1 $\mu$eV, still negligible against the level spacing. The oxide field of 1.1 MV/cm is well below a rough breakdown value of 5 MV/cm. Image forces, exchange and correlation, traps and an energy-dependent oxide mass are left out. Within the one-band model, $H_n$ keeps the interface term in Eq. (\ref{defect}) wherever the masses differ. The parameters and main results are listed in the numerical output.

\section*{Computed results}
\begin{verbatim}
Masses: channel 0.916, in-plane 0.19, oxide 0.15 m0
Barrier 1.5 eV; oxide 3.0 nm; field 1.0 MV/cm
Relative permittivity: Si 11.7, HfO2 20.0, SiO2 3.9
Depletion density 1.00e+12 cm^-2
Inversion density 1.093e+13 cm^-2
hbar^2/(2 m0) = 0.038100 eV nm^2
Trial-state defect, integral 0.190339 eV nm
Trial-state defect, formula 0.190339 eV nm
Smooth-mass defect, integral 0.146584 eV nm
Smooth-mass defect, formula 0.146584 eV nm
Unsymmetric links 1; mismatch 21.241 eV at h=0.1 nm
Largest imaginary energy, naive 0.0e+00 eV
Fine grid step 0.02 nm; largest Airy error 0.0220 meV
Hard-wall E0 174.53 meV; Airy length 0.7465 nm
BDD E0, E1: 167.42, 297.71 meV
Naive E0, E1: 138.26, 271.70 meV
E0 difference BDD-naive 29.16 meV
Oxide decay constant 2.2844 nm^-1 at hard-wall E0
Penetration length BDD 0.0717, naive 0.4378 nm
Small-penetration shift, BDD 7.17 meV
Small-penetration shift, naive 43.78 meV
Slope ratio channel/oxide: BDD 6.1281, naive 1.0029
Mass ratio channel/oxide 6.1067
Centroid: BDD 1.0893, naive 0.7737 nm
Probability in oxide: BDD 0.262, naive 5.637 %
Overlap magnitude <0|1>: BDD 2.8e-18, naive 0.04250
Half period 15.520 fs (h=0.1 nm)
Naive norm: start 1.04193, half period 0.95807
BDD norm of same start state at that time 1.04193
Averaged-matrix E0: h=0.04 nm -6.642 eV
Averaged-matrix E0: h=0.02 nm -27.840 eV
Self-consistent E0: BDD 212.31, naive 158.88 meV
Self-consistent centroid: BDD 1.2109, naive 0.9067 nm
Density of states 1.587e+14 cm^-2 eV^-1
Quantum capacitance 25.43 uF/cm2
Gate capacitance: BDD 3.591, naive 3.967 uF/cm2
Oxide-only equivalent thickness 0.5850 nm
Capacitance-equivalent thickness: BDD 0.9617, naive 0.8705 nm
Hellmann-Feynman error: BDD 0.00002, naive 1.185 %
Interlayer test: 0.5 nm SiO2, barrier 3.1 eV, mass 0.4 m0
With interlayer E0: BDD 166.71, naive 157.16 meV
E0 difference, oxide mass 0.10: 35.94 meV
E0 difference, oxide mass 0.20: 24.38 meV
Fourfold-valley E0 260.94 meV
kT at 300 K 25.85 meV; Fermi level-E0 46.73 meV
300 K shares: E0 73.6, E1 1.5, fourfold 25.0 %
Nonparabolicity 0.5 eV^-1 x kinetic energy = 2.73 %
Gate transparency 1.08e-06; level width about 26.8 neV
Oxide field 1.08 MV/cm; rough breakdown 5 MV/cm
\end{verbatim}
